# Square-to-wire transition of strained islands at fixed height: test program

```python
"""
Shape transition of a strained epitaxial island at fixed height.

Result under test: with the Tersoff-Tromp energy
  E = 2(s+t) h G - 2 c h^2 [ t ln(s/(phi h)) + s ln(t/(phi h)) ]
a square island is stable up to side e*a0, where a0 = e phi h exp(G/(c h))
is the best width of an infinite wire; larger islands elongate continuously.
With finite edges treated fully the threshold is a0 exp(sqrt2-1)(1+sqrt2)/2.

Symbols: s, t sides at mid-height; h height; G edge energy per face area scale;
c = stress^2 (1-nu)/(2 pi mu); phi = exp(-3/2) cot(theta); theta facet angle;
R = sqrt(s t); u = half the logarithm of the aspect ratio t/s.
Energies omit terms proportional to the island volume.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import simpson
from scipy.optimize import brentq, minimize_scalar


def bracket(s, t, core, finite_edges=False):
    """Elastic energy divided by -2 c h^2; core = phi*h."""
    value = t * np.log(s / core) + s * np.log(t / core)
    if finite_edges:
        diag = np.hypot(s, t)
        value += (t * np.log(2 * t / (t + diag))
                  + s * np.log(2 * s / (s + diag)) + 2 * diag - 2 * (s + t))
    return value


# ---- elastic response of a half-space z<0 to a longitudinal traction wave
x, z = sp.symbols("x z", real=True)
q, mu, nu, f0 = sp.symbols("q mu nu f0", positive=True)
B = f0 / (2 * mu * q)
ux = B * (2 * (1 - nu) + q * z) * sp.exp(q * z) * sp.cos(q * x)
uz = B * (-(1 - 2 * nu) + q * z) * sp.exp(q * z) * sp.sin(q * x)
lame = 2 * mu * nu / (1 - 2 * nu)
div = sp.diff(ux, x) + sp.diff(uz, z)
sxx = lame * div + 2 * mu * sp.diff(ux, x)
szz = lame * div + 2 * mu * sp.diff(uz, z)
sxz = mu * (sp.diff(ux, z) + sp.diff(uz, x))
assert sp.simplify(sp.diff(sxx, x) + sp.diff(sxz, z)) == 0
assert sp.simplify(sp.diff(sxz, x) + sp.diff(szz, z)) == 0
assert sp.simplify(szz.subs(z, 0)) == 0
assert sp.simplify(sxz.subs(z, 0) - f0 * sp.cos(q * x)) == 0
assert sp.simplify(ux.subs(z, 0) - (1 - nu) * f0 * sp.cos(q * x) / (mu * q)) == 0

# ---- infinite wire: Fourier integral of the sloped profile against the log
wire_s, face_w = 20.0, 1.0
qq = np.linspace(1e-9, 400.0, 400001)
integrand = (4 * np.sin(qq * wire_s / 2) ** 2 / qq
             * np.sinc(qq * face_w / (2 * np.pi)) ** 2)
wire_fourier = simpson(integrand, x=qq)
wire_log = 2 * np.log(wire_s / (face_w * np.exp(-1.5)))
# neglected terms are of order (face width / wire width)^2
assert abs(wire_fourier - wire_log) < 2e-3


# ---- rectangle: Fourier sum over a product of two sloped profiles (it differs
# from a flat-faced island only at the corners) against closed forms
def fourier_bracket(s, t, w=1.0, cell=400.0, q_max=60.0):
    qs = np.arange(0.0, q_max, 2 * np.pi / cell)
    weight = np.where(qs == 0, 1.0, 2.0)

    def power(side):
        return weight * (side * np.sinc(qs * side / (2 * np.pi))
                         * np.sinc(qs * w / (2 * np.pi))) ** 2
    px, py = power(s), power(t)
    total = sum(px[i] * np.dot(np.hypot(qs[i], qs), py) for i in range(len(qs)))
    return np.pi * total / (2 * cell ** 2)


shapes = [(20.0, 20.0), (20.0, 40.0), (30.0, 30.0)]
core1 = np.exp(-1.5)
four = np.array([fourier_bracket(*p) for p in shapes])
full = np.array([bracket(*p, core1, True) for p in shapes])
simple = np.array([bracket(*p, core1) for p in shapes])
# corners add a nearly shape-independent constant, at most of the order of the
# face width
assert np.max(np.abs(four - full)) < 1.0
assert np.ptp(four - full) < 0.1
assert np.min(simple - four) > 10.0

# ---- example: rough round parameters, cobalt-disilicide-on-silicon regime
# widths are those of the shallow-island model; at this facet angle full
# plane-strain elasticity gives a0 near 310 nm instead of 203 nm, and near 88 nm
# instead of 41 nm with the room-temperature misfit
shear, poisson = 60e9, 0.25
misfit_room, d_alpha, d_temp, temp = 0.012, 7e-6, 600.0, 900.0
height, theta = 12e-9, np.radians(30.0)
g_side, g_top, g_sub, g_int = 1.12, 1.30, 1.30, 0.20
cot, csc = 1 / np.tan(theta), 1 / np.sin(theta)
misfit = misfit_room - d_alpha * d_temp
biaxial = 2 * shear * (1 + poisson) / (1 - poisson)
edge = g_side * csc - 0.5 * cot * (g_top + g_sub - g_int)
core = np.exp(-1.5) * cot * height


def strength(strain):
    return (biaxial * strain) ** 2 * (1 - poisson) / (2 * np.pi * shear)


def wire_width(c_value):
    return np.e * core * np.exp(edge / (c_value * height))


c = strength(misfit)
a0 = wire_width(c)


# ---- edge energy against explicit facet areas of a truncated pyramid
def surface_energy(s, t):
    w = height * cot
    total = (s - w) * (t - w) * g_top + (s + w) * (t + w) * (g_int - g_sub)
    for length, across in ((s, t), (t, s)):
        low, top = (length + w) / 2, (length - w) / 2
        y0, y1 = (across + w) / 2, (across - w) / 2
        d1 = np.array([top + low, y1 - y0, height])
        d2 = np.array([-top - low, y1 - y0, height])
        total += 2 * g_side * 0.5 * np.linalg.norm(np.cross(d1, d2))
    return total - s * t * (g_top + g_int - g_sub)


change = surface_energy(300e-9, 500e-9) - surface_energy(200e-9, 250e-9)
assert np.isclose(change, 2 * (800e-9 - 450e-9) * height * edge, rtol=1e-8)


# ---- island energy and its direct minimization
def energy(s, t, finite=False):
    return (2 * (s + t) * height * edge
            - 2 * c * height ** 2 * bracket(s, t, core, finite))


def energy_u(u, R, finite=False):
    return energy(R * np.exp(-u), R * np.exp(u), finite)


def wire_energy_density(log_s):
    s = np.exp(log_s)
    return (2 * height * edge
            - 2 * c * height ** 2 * np.log(s / core)) / (height * s)


wire_min = minimize_scalar(wire_energy_density, method="bounded",
                           bounds=(np.log(height), np.log(1e-5)),
                           options={"xatol": 1e-10})
a0_numeric = np.exp(wire_min.x)
assert np.isclose(a0_numeric, a0, rtol=1e-5)


def curvature(R, finite):
    d = 1e-3
    return (energy_u(d, R, finite) - 2 * energy_u(0.0, R, finite)
            + energy_u(-d, R, finite)) / (d * d * c * height ** 2 * R)


limits = {}
for finite in (False, True):
    ratio = brentq(lambda y: curvature(y * a0_numeric, finite), 1.1, 6.0)
    limits[finite] = ratio
    grid = np.linspace(0.0, 6.0, 6001)
    below = grid[np.argmin(energy_u(grid, 0.99 * ratio * a0_numeric, finite))]
    above = grid[np.argmin(energy_u(grid, 1.01 * ratio * a0_numeric, finite))]
    assert below == 0.0 and 0.03 < above < 0.3      # continuous transition
    if not finite:
        onset_u = above
closed_full = np.exp(np.sqrt(2) - 1) * (1 + np.sqrt(2)) / 2
assert np.isclose(limits[False], np.e, rtol=1e-4)
assert np.isclose(limits[True], closed_full, rtol=1e-4)
# leading-order onset law; the next order is a few per cent or less here
assert np.isclose(onset_u, np.sqrt(3 * np.log(1.01)), rtol=0.03)


def best_u(R, finite=False):
    return minimize_scalar(lambda u: energy_u(u, R, finite) / (c * height**2 * R),
                           bounds=(0.0, 6.0), method="bounded",
                           options={"xatol": 1e-10}).x


rows = []
for factor in (1.05, 1.2, 1.5, 2.0):
    R = factor * np.e * a0
    L = np.log(R / a0)
    u = brentq(lambda v: v / np.tanh(v) - L, 1e-5, 20.0)
    r = np.exp(2 * u)
    width = a0 * np.exp(np.log(r) / (r - 1))
    length = a0 * np.exp(r * np.log(r) / (r - 1))
    u_num, u_full = best_u(R), best_u(R, True)
    assert np.isclose(width, R * np.exp(-u_num), rtol=1e-5)
    assert np.isclose(length, R * np.exp(u_num), rtol=1e-5)
    gain = (energy_u(0.0, R) - energy_u(u_num, R)) / const.e
    assert gain > 0
    rows.append((factor, R, r, width, length, gain,
                 np.exp(2 * u_full), R * np.exp(-u_full)))
far_R = 30 * a0
far_width = far_R * np.exp(-best_u(far_R, True)) / a0
assert abs(far_width - 1) < 0.05                    # long-wire limit kept

# ---- energy gain per volume of the best square, relative to the best wire
# best among squares only: with finite edges it lies above the threshold side
# and is unstable to elongation
square = {}
for finite in (False, True):
    res = minimize_scalar(lambda y: energy(np.exp(y) * a0, np.exp(y) * a0, finite)
                          / (height * (np.exp(y) * a0) ** 2) / abs(wire_min.fun),
                          bounds=(-0.9, 3.0), method="bounded",
                          options={"xatol": 1e-9})
    square[finite] = (np.exp(res.x), -res.fun)
assert np.isclose(square[False][0], 1, rtol=1e-4)
assert np.isclose(square[False][1], 2, rtol=1e-4)
assert square[True][1] < 1

# ---- critical thickness for 60-degree misfit dislocations, Burgers length b
# estimate for the growth misfit and one choice of core energy; other core
# energies or dislocation types can put it below the island height
b = 0.384e-9
scale = b * (1 - poisson / 4) / (4 * np.pi * misfit * (1 + poisson))
h_crit = brentq(lambda y: y - scale * (np.log(y / b) + 1), scale, 100 * scale)
assert height < h_crit
kT = const.k * temp / const.e
assert rows[0][5] > kT

nm = 1e9
print(f"shear modulus {shear/1e9:.0f} GPa, Poisson ratio {poisson:.2f}")
print(f"biaxial modulus {biaxial/1e9:.0f} GPa")
print(f"misfit at room temperature {100*misfit_room:.2f} %")
print(f"expansion difference {d_alpha:.1e} 1/K, heating {d_temp:.0f} K")
print(f"growth temperature {temp:.0f} K, misfit there {100*misfit:.2f} %")
print(f"misfit stress at growth {biaxial*misfit/1e9:.2f} GPa")
print(f"height {height*nm:.1f} nm, facet angle {np.degrees(theta):.0f} deg")
print(f"face projection w {height*cot*nm:.2f} nm, phi*h {core*nm:.3f} nm")
print(f"surface energies side {g_side:.2f}, top {g_top:.2f} J/m2")
print(f"surface energies substrate {g_sub:.2f}, interface {g_int:.2f} J/m2")
print(f"edge energy Gamma {edge:.4f} J/m2")
print(f"elastic strength c {c/1e6:.3f} MJ/m3, c*h {c*height:.4f} J/m2")
print(f"Gamma/(c h) {edge/(c*height):.3f} (no unit)")
print(f"wire width a0: formula {a0*nm:.1f} nm, minimized {a0_numeric*nm:.1f} nm")
print(f"threshold side e*a0 {np.e*a0*nm:.1f} nm = {np.e*a0*1e6:.3f} um")
print(f"threshold/a0, simple energy: numeric {limits[False]:.4f}, e {np.e:.4f}")
print(f"threshold/a0, finite edges: numeric {limits[True]:.4f}, "
      f"closed {closed_full:.4f}")
print(f"threshold side, finite edges {closed_full*a0*nm:.1f} nm")
print("Islands beyond threshold; R = sqrt(area), simple energy:")
for row in rows:
    print(f" R/(e a0) {row[0]:.2f}: R {row[1]*nm:.0f} nm, aspect {row[2]:.2f}, "
          f"width {row[3]*nm:.0f} nm, length {row[4]*nm:.0f} nm")
print("Same islands: gain over square (simple); shape with finite edges:")
for row in rows:
    print(f" R/(e a0) {row[0]:.2f}: gain {row[5]:.3g} eV, "
          f"aspect {row[6]:.2f}, width {row[7]*nm:.0f} nm")
print(f"finite edges, R = 30 a0: width/a0 {far_width:.4f}")
for finite, name in ((False, "simple energy"), (True, "finite edges")):
    print(f"best square, {name}: side/a0 {square[finite][0]:.3f}, "
          f"gain per volume/wire gain {square[finite][1]:.3f}")
print(f"wire test s/w=20: Fourier {wire_fourier:.4f}, log {wire_log:.4f}")
print("Rectangle test, elastic energy/(-2 c h^2 w), sides in units of w:")
for p, v1, v2, v3 in zip(shapes, four, full, simple):
    print(f" {p[0]:.0f} x {p[1]:.0f}: Fourier {v1:.2f}, finite edges {v2:.2f}, "
          f"simple {v3:.2f}")
print(f"Burgers length {b*nm:.3f} nm, critical thickness {h_crit*nm:.1f} nm")
print(f"a0 with room-temperature misfit {wire_width(strength(misfit_room))*nm:.1f} nm")
print(f"a0 with c +10 %: {wire_width(1.1*c)*nm:.0f} nm, "
      f"c -10 %: {wire_width(0.9*c)*nm:.0f} nm")
print(f"face slope tan(theta) {np.tan(theta):.3f}, h/a0 {height/a0:.3f}")
print(f"thermal energy at growth {kT:.4f} eV")
print("done: every assertion held")
```

Running it gives:

```
shear modulus 60 GPa, Poisson ratio 0.25
biaxial modulus 200 GPa
misfit at room temperature 1.20 %
expansion difference 7.0e-06 1/K, heating 600 K
growth temperature 900 K, misfit there 0.78 %
misfit stress at growth 1.56 GPa
height 12.0 nm, facet angle 30 deg
face projection w 20.78 nm, phi*h 4.638 nm
surface energies side 1.12, top 1.30 J/m2
surface energies substrate 1.30, interface 0.20 J/m2
edge energy Gamma 0.1615 J/m2
elastic strength c 4.841 MJ/m3, c*h 0.0581 J/m2
Gamma/(c h) 2.780 (no unit)
wire width a0: formula 203.3 nm, minimized 203.3 nm
threshold side e*a0 552.6 nm = 0.553 um
threshold/a0, simple energy: numeric 2.7183, e 2.7183
threshold/a0, finite edges: numeric 1.8266, closed 1.8266
threshold side, finite edges 371.3 nm
Islands beyond threshold; R = sqrt(area), simple energy:
 R/(e a0) 1.05: R 580 nm, aspect 2.16, width 395 nm, length 852 nm
 R/(e a0) 1.20: R 663 nm, aspect 4.51, width 312 nm, length 1408 nm
 R/(e a0) 1.50: R 829 nm, aspect 9.95, width 263 nm, length 2615 nm
 R/(e a0) 2.00: R 1105 nm, aspect 22.02, width 236 nm, length 5187 nm
Same islands: gain over square (simple); shape with finite edges:
 R/(e a0) 1.05: gain 18.3 eV, aspect 6.63, width 225 nm
 R/(e a0) 1.20: gain 304 eV, aspect 9.16, width 219 nm
 R/(e a0) 1.50: gain 2.02e+03 eV, aspect 15.18, width 213 nm
 R/(e a0) 2.00: gain 8.66e+03 eV, aspect 28.14, width 208 nm
finite edges, R = 30 a0: width/a0 1.0008
best square, simple energy: side/a0 1.000, gain per volume/wire gain 2.000
best square, finite edges: side/a0 2.168, gain per volume/wire gain 0.922
wire test s/w=20: Fourier 8.9910, log 8.9915
Rectangle test, elastic energy/(-2 c h^2 w), sides in units of w:
 20 x 20: Fourier 148.87, finite edges 148.87, simple 179.83
 20 x 40: Fourier 241.10, finite edges 241.13, simple 283.61
 30 x 30: Fourier 247.60, finite edges 247.63, simple 294.07
Burgers length 0.384 nm, critical thickness 13.4 nm
a0 with room-temperature misfit 40.8 nm
a0 with c +10 %: 158 nm, c -10 %: 277 nm
face slope tan(theta) 0.577, h/a0 0.059
thermal energy at growth 0.0776 eV
done: every assertion held
```
